# Why far-infrared absorption of a parabolic dot hides its electron number

## The symmetry that fixes the line

Let $N$ electrons of effective mass $m$ be held in a plane by the potential $\tfrac12 m\omega_0^2r^2$, in a crystal of dielectric constant $\epsilon$. In atomic units the oscillator length is $\ell=(m\omega_0)^{-1/2}$, and the strength of the repulsion relative to the level spacing is $\lambda=1/(\epsilon\ell\omega_0)$. Dimensional analysis then allows any absorption frequency of the form

$$\omega=\omega_0F(N,\lambda).$$

It does not forbid a dependence on $N$. A symmetry does. Take any classical motion $\mathbf r_i(t)$ of the electrons and add to every position the same displacement $\mathbf d(t)$, with $\ddot{\mathbf d}=-\omega_0^2\mathbf d$. All separations $\mathbf r_i-\mathbf r_j$ are unchanged, so all repulsive forces are unchanged. The extra restoring force on each electron, $-m\omega_0^2\mathbf d$, is just what the extra acceleration requires. The shifted motion is therefore also a solution: the whole cloud can swing rigidly at $\omega_0$, whatever its internal state.

A uniform electric field pushes all electrons equally, so it drives this rigid swing and nothing else. Hence $F=1$. The quantum argument below gives the same result for every eigenstate, and also gives the strength of the line.

What is hidden is the electron number in the position and shape of the spectrum. The absolute amount of absorption is proportional to $N$, so a calibrated measurement can still count electrons.

## Separation of the Hamiltonian

The Hamiltonian is

$$H=\sum_i\left(\frac{p_i^2}{2m}+\frac{m\omega_0^2}{2}r_i^2\right)+\sum_{i<j}u(\mathbf r_i-\mathbf r_j).$$

The repulsion $u$ may have any form, provided that it depends on separations alone. Define $\mathbf R=\frac1N\sum_i\mathbf r_i$ and $\mathbf P=\sum_i\mathbf p_i$, and the remainders $\boldsymbol\rho_i=\mathbf r_i-\mathbf R$ and $\boldsymbol\pi_i=\mathbf p_i-\mathbf P/N$. Both sets of remainders sum to zero, so the cross terms vanish on squaring:

$$\sum_ir_i^2=NR^2+2\mathbf R\cdot\sum_i\boldsymbol\rho_i+\sum_i\rho_i^2=NR^2+\sum_i\rho_i^2,$$

$$\sum_ip_i^2=\frac{P^2}{N}+\sum_i\pi_i^2.$$

Since $\mathbf r_i-\mathbf r_j=\boldsymbol\rho_i-\boldsymbol\rho_j$, the repulsion contains no $\mathbf R$. Therefore $H=H_{\rm cm}+H_{\rm rel}$ with

$$H_{\rm cm}=\frac{P^2}{2Nm}+\frac{Nm\omega_0^2}{2}R^2,$$

$$H_{\rm rel}=\sum_i\left(\frac{\pi_i^2}{2m}+\frac{m\omega_0^2}{2}\rho_i^2\right)+\sum_{i<j}u(\boldsymbol\rho_i-\boldsymbol\rho_j).$$

The two parts commute. For one Cartesian component, $[R,\pi_i]=[R,p_i]-[R,P]/N=i/N-i/N=0$ and $[\rho_i,P]=i-i=0$; the other mixed commutators vanish because positions commute with positions and momenta with momenta.

The centre of mass is an oscillator of mass $Nm$ and spring constant $Nm\omega_0^2$. The factor $N$ cancels in its frequency, $\sqrt{Nm\omega_0^2/(Nm)}=\omega_0$.

An electron has charge $-1$, so its energy in a uniform field $\mathbf E(t)$ is $+\mathbf E\cdot\mathbf r_i$. The total coupling is

$$\sum_i\mathbf E\cdot\mathbf r_i=N\mathbf E\cdot\mathbf R,$$

which acts on the centre of mass alone. The Pauli principle does not spoil this: exchanging two electrons leaves $\mathbf R$ unchanged, so antisymmetry constrains only the relative and spin part of the state.

## One line from every state, with total strength $N$

For motion along $x$, let $a_i^\dagger=\sqrt{m\omega_0/2}\,\left(x_i-ip_{xi}/(m\omega_0)\right)$ and $A^\dagger=\sum_ia_i^\dagger$. Two commutators are needed. Only the kinetic energy fails to commute with position, and the repulsion drops out of the second commutator because a common translation does not change it:

$$\Big[H,\sum_ix_i\Big]=-\frac{i}{m}P_x,\qquad [H,P_x]=im\omega_0^2\sum_ix_i.$$

Combining them,

$$[H,A^\dagger]=\sqrt{\frac{m\omega_0}{2}}\left(-\frac{i}{m}P_x+\omega_0\sum_ix_i\right)=\omega_0A^\dagger.$$

Between eigenstates $i$ and $f$ this reads $(E_f-E_i-\omega_0)\langle f|A^\dagger|i\rangle=0$. Since $\sum_ix_i=(A+A^\dagger)/\sqrt{2m\omega_0}$, light can only raise or lower the energy by $\omega_0$. No property of the initial state was used, so the line position is the same for any thermal mixture.

Let $X_{fi}$ and $Y_{fi}$ be the matrix elements of $\sum_ix_i$ and $\sum_iy_i$, and $\omega_{fi}=E_f-E_i$. The oscillator strength averaged over the two polarizations is

$$f_{fi}=m\omega_{fi}\left(|X_{fi}|^2+|Y_{fi}|^2\right).$$

Emission counts as negative. Each polarization contributes $m\omega_0\langle AA^\dagger-A^\dagger A\rangle/(2m\omega_0)=N/2$, because $[A,A^\dagger]=\sum_i[a_i,a_i^\dagger]=N$. The total is $N$, from any initial state.

## In a magnetic field

Let a uniform field $B$ point along $+z$, with cyclotron frequency $\omega_c=B/m$. For charge $-1$ the momentum becomes $\mathbf p+\tfrac12B(-y,x)$, and expanding the square gives

$$\frac{1}{2m}\left[\left(p_x-\tfrac12By\right)^2+\left(p_y+\tfrac12Bx\right)^2\right]=\frac{p^2}{2m}+\frac{\omega_c}{2}L_z+\frac{m\omega_c^2}{8}r^2.$$

The last term stiffens the confinement to $\Omega^2=\omega_0^2+\omega_c^2/4$. Define $a_x^\dagger$ and $a_y^\dagger$ as before but with $\Omega$ in place of $\omega_0$, and set $a_\pm^\dagger=(a_x^\dagger\pm ia_y^\dagger)/\sqrt2$. From $[L_z,a_x^\dagger]=ia_y^\dagger$ and $[L_z,a_y^\dagger]=-ia_x^\dagger$ follows $[L_z,a_\pm^\dagger]=\pm a_\pm^\dagger$. The sums $A_\pm^\dagger$ over electrons contain only $\sum_i\mathbf r_i$ and $\mathbf P$, which commute with the repulsion, so

$$[H,A_\pm^\dagger]=\omega_\pm A_\pm^\dagger,\qquad \omega_\pm=\Omega\pm\frac{\omega_c}{2}.$$

There are two lines, again free of $N$ and $u$. For their strengths, write

$$\sum_ix_i=\frac{A_+^\dagger+A_-^\dagger+A_++A_-}{2\sqrt{m\Omega}}.$$

If the centre of mass starts in its ground state, $A_\pm^\dagger$ produces a state of squared norm $N$. Hence $|X_\pm|^2=|Y_\pm|^2=N/(4m\Omega)$ and

$$f_\pm=m\omega_\pm\,\frac{2N}{4m\Omega}=\frac{N\omega_\pm}{2\Omega}.$$

The ratio $f_+/f_-=\omega_+/\omega_-$ does not contain $N$, so relative strengths do not reveal it either. The two positions do give the one-electron parameters: $\omega_+-\omega_-=\omega_c$ yields the mass, and $\omega_+\omega_-=\omega_0^2$ the confinement.

## How large the hidden differences are

Take $m=0.067$ electron masses, $\epsilon=13$ and $\hbar\omega_0=4$ meV (0.967 THz), rough typical values for a gate-defined GaAs dot. The oscillator length is 16.9 nm and the repulsion scale is 6.57 meV, so $\lambda=6.57/4.00=1.64$. Repulsion is not a small correction here.

The interacting problem was diagonalized for one to four electrons, in a finite set of oscillator states built from the individual electron coordinates. The addition energy is $E(N)-E(N-1)$.

| $N$ | Addition energy (meV) | Line (meV) | Total strength |
|---|---:|---:|---:|
| 1 | 4.0 | 4.000 | 1 |
| 2 | about 10 | 4.000 | 2 |
| 3 | about 16 | 4.000 | 3 |
| 4 | about 20 | 4.000 | 4 |

The strength found away from 4 meV is below $10^{-26}$, which is rounding error. The energies are much less accurate. Removing the two highest oscillator quanta from the basis changes the four-electron energy by 1.3 meV, so its addition energy is not converged and is given only roughly. The change is not a bound on the error that remains. For two electrons the energy is 14.00 meV in this basis, while a separate calculation in the relative coordinate with a large basis gives 13.93 meV.

The line is nevertheless sharp because the final states were allowed one more quantum than the initial states. Total quanta are the sum of centre-of-mass and relative quanta. Adding one centre-of-mass quantum therefore leaves the same relative basis available, and the error in the relative energy cancels in the difference.

At 1 T, $\hbar\omega_c=1.728$ meV and $\hbar\Omega=\sqrt{4.000^2+0.864^2}=4.092$ meV. The lines lie at $4.092\pm0.864$, that is at 4.956 and 3.228 meV, for both two and three electrons. For two electrons the strengths are 1.211 and 0.789; for three they are 1.817 and 1.183. Each pair adds up to $N$.

## What lets the number back in

**A wall that is not parabolic.** Suppose the confinement stiffens outward:

$$V(r)=\frac{m\omega_0^2}{2}r^2\left(1+\frac{r^2}{L^2}\right).$$

A rigid displacement now changes the restoring force differently for inner and outer electrons. The strength-weighted mean square frequency can still be found without solving the many-electron problem. Let 0 be the initial eigenstate and $n$ the final ones. The relation $[H,\sum_ix_i]=-iP_x/m$ still holds, so $\omega_n^2|X_n|^2=|\langle n|P_x|0\rangle|^2/m^2$, and likewise for $y$. Therefore

$$\sum_nf_n\omega_n^2=\frac1m\sum_n\omega_n\left(|\langle n|P_x|0\rangle|^2+|\langle n|P_y|0\rangle|^2\right).$$

Expanding a double commutator in the eigenstate 0 gives

$$\langle[P_x,[H,P_x]]\rangle=2\langle P_xHP_x\rangle-2E_0\langle P_x^2\rangle=2\sum_n\omega_n|\langle n|P_x|0\rangle|^2.$$

The same commutator evaluated directly is $\langle\sum_i\partial_x^2V(r_i)\rangle$, because the repulsion commutes with $P_x$. Adding the $y$ part,

$$\sum_nf_n\omega_n^2=\frac{1}{2m}\Big\langle\sum_i\nabla^2V(r_i)\Big\rangle.$$

In two dimensions $\nabla^2r^2=4$ and $\nabla^2r^4=16r^2$, so $\nabla^2V=2m\omega_0^2(1+4r^2/L^2)$. The total strength is still $N$: by the same expansion it equals $m\langle[\sum_ix_i,[H,\sum_ix_i]]\rangle/2$ plus the equal $y$ term, and each double commutator is $N/m$. Dividing by $N$,

$$\overline{\omega^2}=\omega_0^2\left(1+\frac{4\langle r^2\rangle}{L^2}\right),$$

where $\langle r^2\rangle$ is the mean per electron. In this average the electron number and the repulsion enter only through the size of the cloud. For a weak wall the fractional shift of the root-mean-square frequency is about $2\langle r^2\rangle/L^2$.

With $L=150$ nm and $\omega_0$ held fixed, one electron has an rms radius of 16.66 nm. Then $4\langle r^2\rangle/L^2=4(16.66/150)^2=0.0493$ and the rms energy is $4\sqrt{1.0493}=4.10$ meV, as the diagonalization also gives. The diagonalized values for two and three electrons are 4.142 and 4.198 meV, against 4.142 and 4.196 meV from their cloud sizes. A larger basis lowers these values by up to 0.003 meV, to 4.141 meV by both routes for two electrons and to 4.195 and 4.194 meV for three, so the last digit is not converged.

For four electrons the two routes give 4.26 and 4.23 meV. The relation is exact for exact eigenstates, so this gap of 0.03 meV comes from the finite basis, and the step from three to four electrons is poorly resolved. Allowing four more oscillator quanta lowers the first value to 4.24 meV and leaves the second at 4.23 meV. With six more quanta both routes give 4.23 meV, so the rise from one to four electrons is about 0.13 meV, several times larger than the gap.

For three electrons the central 90% of the strength spreads from 4.163 to 4.225 meV (4.161 to 4.224 meV with four more oscillator quanta), whereas for one, two and four it sits at a single energy to the digits given. The reason is that the three-electron ground state carries angular momentum $+1$ or $-1$. Half of the strength leads to final states of angular momentum $\pm2$, near 4.19 meV. The other half leads to angular momentum zero, which can be reached from either ground state by a swing in the opposite sense. In the parabolic dot these two final states have the same energy; the wall mixes them and splits them into the outer lines.

**A field that is not uniform.** A potential with a part proportional to $\sum_ir_i^2=NR^2+\sum_i\rho_i^2$ also shakes the relative motion. For two electrons in the parabolic dot it excites a breathing mode at about 7.28 meV (7.29 meV in the finite oscillator basis of the output). Without repulsion this mode would lie at $2\hbar\omega_0=8.00$ meV, so here the repulsion is visible.

Free-space light hardly reaches it. The wavelength in the crystal is about 86 µm and the four-electron rms radius 26 nm, so wavenumber times radius is $1.9\times10^{-3}$. The square of this, a few parts in a million, is a rough upper estimate of absorption through the field gradient relative to the main line. For the two-electron breathing mode, where the wavelength is 47 µm, the ratio is about $1.2\times10^{-6}\sin^2\theta$, with $\theta$ the angle from the normal inside the crystal; it is at most about $10^{-7}$ for light entering from vacuum through a face parallel to the layer, and it vanishes at normal incidence. Near a metal edge or grating the field varies over the size of the structure instead, and this estimate does not apply.

**A mass that depends on energy.** Let $T=p^2/2m$ and let the band bend so that the kinetic energy is $T-T^2/E_g$, with a gap $E_g$ of roughly 1500 meV. The direction-averaged inverse mass is half the momentum Laplacian of this expression, $(1-4T/E_g)/m$. Since the frequency varies as $m^{-1/2}$, the shift is about $-2\langle T\rangle\omega_0/E_g$. For one electron $\langle T\rangle=\omega_0/2$, which gives $-4^2/1500=-0.0107$ meV, in agreement with diagonalization. For four electrons the same expression gives $-0.012$ meV, which is only an estimate. The change with $N$ is about a hundred times smaller than that caused by the wall. These figures count only the in-plane kinetic energy. In a real layer the vertical kinetic energy $T_z$ adds the cross term $-2T_zT/E_g$, which shifts the line by about $-T_z\omega_0/E_g$: for a hard 10 nm well $T_z=56$ meV, and the one-electron shift becomes about $-0.16$ meV. While only the lowest subband is filled this extra part does not depend on $N$; it amounts to a heavier in-plane mass, so a measured mass belongs to the layer and not to the bulk band edge.

## Use in practice

In a gate-defined dot the parabolic assumption is an approximation, since a smooth potential is close to a parabola only near its minimum. The length $L=150$ nm is an illustrative choice, not a device value; in this model it moves the line by about 2% for one electron and about 6% for four. An elliptical dot is less harmful. At zero magnetic field the ladder argument holds for $x$ and $y$ separately, giving two lines at the two confinement frequencies, still independent of $N$.

A finite layer thickness does no harm by itself. If the confinement is a sum of an in-plane parabola and a vertical potential, the in-plane $A^\dagger$ commutes with the vertical part and the proof is unchanged. Temperature does not move the line of the parabolic dot; at 4.2 K the thermal energy is 0.36 meV, and with the wall used above the low excited states of four electrons have nearly the same cloud size as the ground state, so the mean line moves by less than 0.01 meV. Spin-orbit coupling and charged impurities fixed in the crystal break the theorem and are not sized here.

These results suggest the following uses.

- Use the line position to measure $\omega_0$, and the pair of lines in a magnetic field to measure the mass as well. Agreement with the one-electron formulas does not show that the dot holds one electron, or that repulsion is weak.
- To count electrons, use addition energies, which in this model of a thin layer without gates grow by several meV per electron, or the calibrated total absorption. A nearby metal gate screens the repulsion and lowers the addition energies. For an array the latter gives the total number of electrons, so the number of dots must be known.
- If the line moves as the dot fills, first ask whether the gate voltage that loads the electrons has also changed $\omega_0$. Only a shift at fixed confinement points to a broken condition. If that condition is a weak quartic wall of known $L$, setting the fractional shift of the strength-weighted line from the bare $\omega_0$ equal to $2\langle r^2\rangle/L^2$ gives the cloud size to first order; for the wall used above the radius comes out 1 to 2% too small. A shift between two fillings gives only the change in $\langle r^2\rangle$, because the one-electron line is already shifted.

The numerical output below gives the values behind these figures.

## Numbers as computed

```
confinement energy 4.000 meV = 0.9672 THz
mass 0.067 electron masses, dielectric constant 13.0
oscillator length 16.862 nm, repulsion scale 6.569 meV
PARABOLIC DOT, no magnetic field
N=1: energy 4.000 meV (shift from smaller basis 0.000 meV), addition energy 4.000 meV
     line 4.000000 meV, total strength 1.000000, off-line strength 0e+00, final levels 20
N=2: energy 13.999 meV (shift from smaller basis -0.035 meV), addition energy 9.999 meV
     line 4.000000 meV, total strength 2.000000, off-line strength 4e-29, final levels 200
N=3: energy 30.329 meV (shift from smaller basis -0.094 meV), addition energy 16.330 meV
     line 4.000000 meV, total strength 3.000000, off-line strength 2e-28, final levels 896
N=4: energy 50.473 meV (shift from smaller basis -1.331 meV), addition energy 20.144 meV
     line 4.000000 meV, total strength 4.000000, off-line strength 8e-27, final levels 864
largest ladder-relation error 5e-14 meV
N=2 energy, centre of mass + relative, same basis 13.999 meV
N=2 energy, centre of mass + relative, large basis 13.931 meV
N=2 relative breathing mode 7.290 meV; without repulsion 8.000 meV
PARABOLIC DOT at 1.0 T
N=2: lines 3.2283 and 4.9562 meV, strengths 0.7889 and 1.2111
N=3: lines 3.2283 and 4.9562 meV, strengths 1.1833 and 1.8167
cyclotron energy 1.7279 meV
STIFFER WALL, length L = 150.0 nm, no magnetic field
N=1: rms line energy 4.098 meV (basis shift -0.000), from cloud size 4.098 meV
     rms radius 16.66 nm, 5%-95% of strength 4.097 to 4.097 meV
N=2: rms line energy 4.142 meV (basis shift -0.002), from cloud size 4.142 meV
     rms radius 20.18 nm, 5%-95% of strength 4.140 to 4.140 meV
N=3: rms line energy 4.198 meV (basis shift -0.010), from cloud size 4.196 meV
     rms radius 23.75 nm, 5%-95% of strength 4.163 to 4.225 meV
N=4: rms line energy 4.261 meV (basis shift 0.021), from cloud size 4.231 meV
     rms radius 25.88 nm, 5%-95% of strength 4.230 to 4.230 meV
OTHER NEGLECTED EFFECTS
band gap used 1500 meV (rough)
non-parabolic band, N=1: diagonalized -0.0107, estimate -0.0107 meV
non-parabolic band, N=4: estimate -0.0119 meV
light wavelength in the crystal 85968 nm
N=4 rms radius 26.35 nm, wavenumber x radius 1.9e-03
thermal energy at 4.2 K 0.362 meV
vertical excitation, hard 10 nm well 168 meV
```
